# Self-Discharge Time of an Antiferroelectric Film Capacitor

## Problem

An antiferroelectric film serves as the dielectric of an energy-storage capacitor. It is $d=10$ nm thick, has an area $A=10^4\ \mu\mathrm{m}^2$, a relative permittivity $\varepsilon_r=40$ and a resistivity $\rho=10^{13}\ \Omega\,$m. At 300 K it is charged from zero to $V_0=1$ V and then disconnected.

(a) Estimate how long the capacitor holds its voltage, and say how the answer depends on the size and shape of the electrodes.

(b) How long does it hold its energy?

(c) What changes if the film was first driven into its field-induced polar state?

(d) How far do the field and temperature dependence of the resistivity, slow polarization, tunnelling and a connected voltmeter move the estimate?

The material values are round model parameters. In an antiferroelectric, neighbouring dipoles point in opposite directions at zero field. A strong field aligns them, and when the field is lowered past a switch-back field $E_b$ they return to the antipolar state. In parts (a) and (b) the field never reaches the value that aligns them, so the film is treated as a linear dielectric with constant $\varepsilon=\varepsilon_0\varepsilon_r$.

## Solution

### (a) The voltage

No external path is left, so charge can leave an electrode only through the film. Let $Q$ be the charge on the positive electrode, and draw a closed surface just outside the metal. Assume that the same uniform dielectric lies everywhere on this surface where the field is appreciable. Gauss's law gives

$$Q=\oint \varepsilon\,\mathbf E\cdot d\mathbf A=\varepsilon\oint\mathbf E\cdot d\mathbf A .$$

The conduction current density is $\mathbf j=\mathbf E/\rho$, so the current leaving the electrode is

$$I=\oint\mathbf j\cdot d\mathbf A=\frac1\rho\oint\mathbf E\cdot d\mathbf A=\frac{Q}{\varepsilon\rho}.$$

The same integral appears in both lines, so it cancels from the ratio $Q/I$, whatever the size and shape of the electrodes. Charge conservation, $dQ/dt=-I$, now gives

$$\frac{dQ}{dt}=-\frac{Q}{\tau},\qquad \tau=\varepsilon_0\varepsilon_r\rho .$$

Separating the variables and integrating from $Q_0$ at $t=0$,

$$\int_{Q_0}^{Q}\frac{dQ'}{Q'}=-\int_0^t\frac{dt'}{\tau}
\quad\Rightarrow\quad \ln\frac{Q}{Q_0}=-\frac t\tau
\quad\Rightarrow\quad Q=Q_0\,e^{-t/\tau}.$$

The voltage follows the charge, $V=Q/C$, provided no free charge collects inside the film. In a uniform ohmic medium a free charge density $n$ obeys $\partial n/\partial t=-\nabla\cdot\mathbf j=-\nabla\cdot\mathbf E/\rho=-n/(\varepsilon\rho)$. If it is zero at the start, it stays zero. Therefore

$$V(t)=V_0\,e^{-t/\tau}.$$

With the given numbers,

$$\tau=(8.8542\times10^{-12}\ \mathrm{F/m})(40)(10^{13}\ \Omega\,\mathrm m)=3542\ \mathrm s=0.984\ \mathrm h .$$

The unit is right because $\Omega\,\mathrm F=\mathrm s$. **The self-discharge time is about one hour**, where this means the time for the voltage to fall to $1/e$ of its initial value. The capacitor is not empty then: after one full hour, $e^{-3600/3542}$, or 36.2 % of the voltage, remains.

The circuit elements of the flat film show how its dimensions cancel:

$$C=\frac{\varepsilon A}{d}=354.2\ \mathrm{pF},\qquad R=\frac{\rho d}{A}=1.00\times10^{13}\ \Omega,\qquad RC=\varepsilon\rho .$$

A larger area stores more charge but also leaks more current. A thicker film has a higher resistance but a smaller capacitance.

The same cancellation occurs in a cylindrical trench, a shape used to gain area. Take radii $a=50$ nm and $b=60$ nm and height $h=1000$ nm, and neglect the ends. For a charge $Q$ on the inner electrode, Gauss's law gives $E=Q/(2\pi\varepsilon h r)$, and integrating from $a$ to $b$ gives $V=Q\ln(b/a)/(2\pi\varepsilon h)$. The resistance is that of cylindrical shells in series, each contributing $\rho\,dr/(2\pi r h)$. Hence

$$C=\frac{2\pi\varepsilon h}{\ln(b/a)}=12.21\ \mathrm{fF},\qquad
R=\frac{\rho\ln(b/a)}{2\pi h}=2.902\times10^{17}\ \Omega .$$

Both values differ from those of the flat film by more than four powers of ten, yet their product is again $\varepsilon\rho=3542$ s.

A third form of the result uses quantities measured on films. The initial field is $E_0=V_0/d=1.00$ MV/cm. The charge per area is $\varepsilon E_0=3.54\ \mu\mathrm{C/cm^2}$, and the leakage current density is $E_0/\rho=1.00\ \mathrm{nA/cm^2}$. Their ratio is $\tau$. A steady leakage current measured at the working field, together with the permittivity, therefore gives the time scale.

### (b) The energy

The stored energy is quadratic in the voltage:

$$W=\tfrac12CV^2=\tfrac12CV_0^2\,e^{-2t/\tau}=W_0\,e^{-2t/\tau}.$$

It falls to $1/e$ in $\tau/2=1771$ s $=0.492$ h. After one hour 13.1 % of it is left. The lost energy becomes heat in the film:

$$\int_0^\infty\frac{V^2}{R}\,dt=\frac{V_0^2}{R}\int_0^\infty e^{-2t/\tau}dt=\frac{V_0^2}{R}\,\frac{\tau}{2}=\tfrac12CV_0^2 ,$$

where the last step uses $\tau=RC$.

For storage, the time to a small loss can matter more than the $1/e$ time. Setting $e^{-t/\tau}=0.9$ gives a 10 % loss of voltage at

$$t=\tau\ln\frac1{0.9}=373\ \mathrm s,$$

and setting $e^{-2t/\tau}=0.9$ gives a 10 % loss of energy at half that time, 187 s. A capacitor with a self-discharge time of one hour thus keeps nine tenths of its energy for about three minutes.

### (c) A film in the polar state

Suppose the film has been driven into the polar state and the field is still above $E_b$ when the source is disconnected. The displacement now contains a switching part, $D=\varepsilon E+P(E)$, where $P$ drops from $P_s$ to zero near $E_b$. Assume that $\varepsilon$ is the same in both states, that the field is uniform, and that $P$ follows the field without delay. For a flat film $D$ is the charge per area on the electrode, so charge conservation reads

$$\frac{dD}{dt}=-\frac E\rho
\quad\Rightarrow\quad
\left(\varepsilon+\frac{dP}{dE}\right)\frac{dE}{dt}=-\frac E\rho .$$

Solving for $dt$ and integrating from a field $E_1>E_b$ down to $E_2<E_b$, with the minus sign absorbed by exchanging the limits,

$$t=\rho\int_{E_2}^{E_1}\frac{\varepsilon+dP/dE}{E}\,dE
=\tau\ln\frac{E_1}{E_2}+\rho\int_{E_2}^{E_1}\frac{1}{E}\frac{dP}{dE}\,dE .$$

If the switching is confined to a narrow range around $E_b$, the factor $1/E$ may be taken out of the last integral as $1/E_b$. What remains integrates to $P_s$, and the extra time is

$$t_s=\frac{\rho P_s}{E_b}.$$

For $P_s=15\ \mu\mathrm{C/cm^2}=0.15\ \mathrm{C/m^2}$ and $E_b=1.0$ MV/cm $=10^8$ V/m,

$$t_s=\frac{(10^{13})(0.15)}{10^8}\ \mathrm s=15000\ \mathrm s=4.17\ \mathrm h .$$

During this time the field stays close to $E_b$, because the collapsing polarization releases the charge that the leakage carries away. The hour of part (a) therefore belongs to the linear branch. A switched film has this further reserve of charge, if $\rho$ has the stated value at $E_b$.

For a constant resistivity, the width of the switching region matters little. For the smooth curve $P=\tfrac12P_s\{1+\tanh[(E-E_b)/w]\}$ with $w=0.03E_b$, numerical integration of the rate equation from $1.5E_b$ to $0.6E_b$ gives a delay of 15011 s. The small excess comes from averaging $1/E$. With $E=E_b(1+\delta)$, one has $1/E\approx(1-\delta+\delta^2)/E_b$. The average of $\delta$ vanishes by symmetry, and that of $\delta^2$ is $\pi^2(0.03)^2/12\approx7\times10^{-4}$ for this curve, which accounts for the 11 s. The width does matter if the resistivity rises steeply as the field falls: with the Poole–Frenkel law of part (d), the delay is about 20000 s for $w=0.1E_b$ and about 35000 s for $w=0.2E_b$.

### (d) What moves the estimate

**Field-dependent resistivity.** In the Poole–Frenkel model, electrons escape thermally from traps that are left with a positive charge $q$, and the field lowers the barrier. Let $q$ be the elementary charge and $x$ the distance from the trap along the direction of escape. The electron's potential energy is

$$U(x)=-\frac{q^2}{4\pi\varepsilon_\infty x}-qEx .$$

Here $\varepsilon_\infty=4.5\,\varepsilon_0$ is the optical permittivity, on the assumption that the ions do not follow the fast escape. The top of the barrier lies where

$$\frac{dU}{dx}=\frac{q^2}{4\pi\varepsilon_\infty x^2}-qE=0
\quad\Rightarrow\quad x_m=\sqrt{\frac{q}{4\pi\varepsilon_\infty E}} .$$

At $x_m$ the two terms of $U$ are equal, so $U(x_m)=-2qEx_m$. Without the field, and with the electrodes far away, the top would be at zero energy. The barrier is therefore lowered by

$$\Delta=2qEx_m=\sqrt{\frac{q^3E}{\pi\varepsilon_\infty}} .$$

At 1 MV/cm, $x_m=1.79$ nm, well inside the film, and $\Delta=0.358$ eV. With $kT=0.02585$ eV, the ratio $b=\Delta/kT$ is 13.84. Suppose that all escape is along the field, that the density of mobile electrons is proportional to the escape rate, and that their mobility is fixed. The conductivity at 1 MV/cm then exceeds its zero-field limit by the factor $e^{b}\approx1.0\times10^6$. The trap must stay deeper than $\Delta$ by many $kT$, so that only a small fraction of the filled traps is emptied. Escape in other directions lowers the factor, and so does the screening of the trap's charge by the electrodes of so thin a film, which is left out here. It is also lower if the only empty traps are those that the mobile electrons have left: capture then grows as the square of the electron density, and the factor is only $e^{b/2}\approx1.0\times10^3$. The estimates below use $e^b$.

It is then decisive at which field the value $10^{13}\ \Omega\,$m applies. If it is the zero-field limit, the initial time constant at 1 MV/cm is $\tau e^{-b}=3.46$ ms. A small but finite field already matters: if the value was measured at 0.1 MV/cm, the same model gives $\tau e^{-b(1-\sqrt{0.1})}=275$ ms. Both values stretch the formula beyond its range for this film: at 0.1 MV/cm, $x_m=5.66$ nm exceeds half the thickness, and $x_m$ grows without bound as the field goes to zero. With the image charges of the electrodes included, the 3.46 ms becomes tens of milliseconds to tens of seconds, and the 275 ms lies between about 0.15 s and tens of seconds, depending on where the trap sits in the film. If it applies at 1 MV/cm, the discharge starts at the rate found in part (a) but slows down as the field falls. With $u=V/V_0=E/E_0$,

$$\frac{du}{dt}=-\frac u\tau\,e^{-b(1-\sqrt u)} .$$

Numerical integration gives a 10 % voltage loss after 545 s instead of 373 s, and a fall to $1/e$ after 48.9 h. The delay is so long because at $u=1/e$ the exponent $b(1-\sqrt u)$ has reached about 5.4, so the resistivity is more than 200 times its initial value. In this model one hour describes the initial slope, $V_0/|dV/dt|=\tau$, and not the later decay.

**Temperature.** Let the leakage at the working field be thermally activated with an effective energy $E_a=0.50$ eV, and hold $\varepsilon$ and the ohmic law fixed. Then $\rho\propto e^{E_a/kT}$, and heating from 300 K to 358 K reduces $\tau$ by the factor

$$\exp\left[\frac{E_a}{k}\left(\frac1{300\ \mathrm K}-\frac1{358\ \mathrm K}\right)\right]=23.0 .$$

The hour becomes 154 s.

**Slow polarization.** Part of the polarization may keep growing after the source is removed. At fixed charge this lowers the voltage, even without leakage. Suppose the relaxation times $\theta$ are spread evenly on a logarithmic scale, with a contribution $g$ to the relative change of permittivity per unit of $\ln\theta$. At angular frequency $\omega$, the loss tangent is, for small loss,

$$\tan\delta=g\int_{-\infty}^{\infty}\frac{\omega\theta}{1+\omega^2\theta^2}\,d\ln\theta
=g\int_0^\infty\frac{dz}{1+z^2}=\frac{\pi g}{2},$$

with $z=\omega\theta$. After a voltage step, the part that has responded by time $t$ is $g\int(1-e^{-t/\theta})\,d\ln\theta$. Its derivative with respect to $\ln t$ is $g\int(t/\theta)e^{-t/\theta}\,d\ln\theta=g\int_0^\infty e^{-y}dy=g$, with $y=t/\theta$. The permittivity thus grows by the fraction $g\ln(t/t_c)$ between the charging time $t_c$ and $t$. To first order, the voltage drops by the same fraction. For $\tan\delta=0.01$, $t_c=1$ ms and $t=\tau$,

$$\frac{\Delta V}{V}\approx\frac{2(0.01)}{\pi}\ln\frac{3542\ \mathrm s}{10^{-3}\ \mathrm s}=9.6\ \% .$$

This assumes that the loss tangent stays flat down to frequencies of order $1/\tau$. Beyond first order, the drop at fixed charge is close to $1-1/1.096$, or 8.8 %. Most of the drop comes early. To first order its relative rate is $g/t$, which exceeds the leakage rate $1/\tau$ until $t=g\tau$, or roughly 20 s. The 10 % loss times of part (b) count leakage alone and are too long for such a film.

**Tunnelling.** Take a barrier $\Phi=1.8$ eV above the Fermi level of the emitting electrode and a tunnelling mass $m^*$ of 0.2 electron masses $m_e$. An electron whose energy of motion normal to the film lies $\xi$ below the Fermi level passes with the semiclassical probability

$$\mathcal T(\xi)=\exp\left[-\frac2\hbar\int_0^d\sqrt{2m^*(\Phi+\xi-qEx)}\,dx\right].$$

At zero temperature, the filled states with this normal energy have transverse energies from 0 to $\xi$. Those that would arrive in filled states of the other electrode do not count, which leaves a range $\min(\xi,qV_0)$. Multiplying by the two-dimensional density of states $m_e/(\pi\hbar^2)$ and the one-dimensional flux $d\xi/(2\pi\hbar)$ gives

$$J_t=\frac{q\,m_e}{2\pi^2\hbar^3}\int_0^\infty\mathcal T(\xi)\,\min(\xi,qV_0)\,d\xi .$$

Numerical integration yields $1.2\times10^{-6}\ \mathrm{nA/cm^2}$, about a millionth of the ohmic leakage. The formula takes the barrier to be independent of the transverse motion. If transverse momentum is conserved, the small mass in the film raises the barrier for electrons that move sideways, and the current is lower still. The image force, also left out of the formula, lowers the barrier. With the optical permittivity used above and both electrodes included, it raises the current by a factor of about nine. Thermal occupation at 300 K, which the zero-temperature formula omits, adds a factor of about 1.7. Together they give about $2\times10^{-5}\ \mathrm{nA/cm^2}$, still far below the ohmic leakage. Direct tunnelling is therefore negligible in this example. Tunnelling by way of defects is not included.

**A voltmeter.** A meter of $10$ M$\Omega$ in parallel with the film carries almost all the current, since the film has $10^{13}\ \Omega$. The time constant becomes $(10^7\ \Omega)(354.2\ \mathrm{pF})=3.54$ ms. It now depends on the capacitance, and so on the area and thickness.

### Cases

Unless stated otherwise, the film is ohmic, on its linear branch, at 300 K and starts at 1 MV/cm.

| Case | Time |
|---|---:|
| Voltage falls to $1/e$ | 3542 s |
| Energy falls to $1/e$ | 1771 s |
| Voltage falls to $1/e$ at 358 K | 154 s |
| Extra time from switching at $E_b$, for a polar film that starts well above $E_b$ | 15000 s |
| Poole–Frenkel, $\rho$ given at 1 MV/cm: voltage falls to $1/e$ | 48.9 h |
| Poole–Frenkel, $\rho$ given in the zero-field limit: initial time constant | 3.46 ms |
| 10 M$\Omega$ meter connected: voltage falls to $1/e$ | 3.54 ms |

### Comparison with real films

The thickness, permittivity, switching polarization and switch-back field are rough values for antiferroelectric zirconia films. The zero-field phase of these films is usually described as tetragonal and nonpolar, not as an array of opposite dipoles. The estimates need only a film without net polarization at low field that becomes polar in a strong one. The working field is a quarter of an assumed breakdown field of 4 MV/cm. It is low for energy storage, where films are driven through the switching transition. The stored density here, $\tfrac12\varepsilon E_0^2=1.77\ \mathrm{J/cm^3}$, is accordingly small beside the few tens of $\mathrm{J/cm^3}$, roughly, reported for switching films. The weakest assumption is a constant resistivity. Leakage in real films depends on field, temperature, defects and electrodes, and the table shows that, in the Poole–Frenkel model with the factor $e^b$, field dependence alone can lengthen the $1/e$ time of the voltage from an hour to about two days, or shorten the initial time constant from an hour to milliseconds. The millisecond value neglects the electrodes, which in a 10 nm film lengthen it to tens of milliseconds or more. For a real film on its linear branch, one hour is a sound estimate of the initial time scale of leakage if $10^{13}\ \Omega\,$m was measured as steady leakage near the working field and temperature. It is not the time scale of the whole initial voltage loss, because slow polarization can dominate at first.

Numbers in the example were calculated in double precision.
